# True area of an isotropic Gaussian rough surface: a program that tests the result

```python
"""
Result under test: for an isotropic Gaussian rough surface h(x, y),
    R(s) = true area / projected area
         = 1 + (sqrt(pi)/2) * s * exp(1/s^2) * erfc(1/s),
where s^2 = <h_x^2 + h_y^2> is the mean square of the WHOLE gradient
(each component has variance s^2/2).
Symbols: w = rms height, xi = correlation length, C(r) = height covariance.
Smooth model: C = w^2 exp(-r^2/xi^2).  Fine-scale rough model:
C = w^2 exp(-r/xi), with wave numbers above pi/cutoff_length removed.
Lengths are in nm; slopes and area ratios have no unit.
"""
import numpy as np
from scipy import fft
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx, j0


def area_formula(s):
    """Closed form; erfcx(x) = exp(x^2) erfc(x) avoids overflow."""
    return 1 + 0.5 * np.sqrt(np.pi) * s * erfcx(1 / s)


def area_from_density(var_x, var_y):
    """Average of sqrt(1 + h_x^2 + h_y^2) over independent Gaussian slopes."""
    z = np.linspace(-9, 9, 361)
    weight = np.exp(-z**2 / 2)
    weight /= weight.sum()
    root = np.sqrt(1 + var_x * z[:, None]**2 + var_y * z[None, :]**2)
    return weight @ root @ weight


def mesh_area_ratio(ux, uy, uz, a):
    """Area of a periodic triangulated sheet over its projected area.
    Vertices sit at the grid points displaced by (ux, uy, uz)."""
    ex = [np.roll(u, -1, 0) - u for u in (ux, uy, uz)]
    ey = [np.roll(u, -1, 1) - u for u in (ux, uy, uz)]
    ex[0] = ex[0] + a
    ey[1] = ey[1] + a

    def half_cross(p, q):
        cx = p[1] * q[2] - p[2] * q[1]
        cy = p[2] * q[0] - p[0] * q[2]
        cz = p[0] * q[1] - p[1] * q[0]
        return 0.5 * np.sqrt(cx**2 + cy**2 + cz**2)

    lower = half_cross(ex, ey)
    upper = half_cross([np.roll(e, -1, 1) for e in ex],
                       [np.roll(e, -1, 0) for e in ey])
    return np.mean(lower + upper) / a**2


# ---------- example parameters (rough typical values) ----------
w, xi = 2.0, 15.0            # nm
sites = 1.5                  # Ti atoms bound per nm^2 of true area and cycle
molecule_radius = 0.4        # nm
resolution = 5               # nm, lateral resolution of a height scan
s0 = 2 * w / xi

# ---------- closed form against the two-dimensional average ----------
largest_error = 0.0
for s in (0.1, s0, 1.0, 3.0):
    direct = area_from_density(s**2 / 2, s**2 / 2)
    largest_error = max(largest_error, abs(direct - area_formula(s)))
assert largest_error < 1e-10

# ---------- limits and bounds, checked on the direct average ----------
s = 0.05
quartic = (area_from_density(s**2 / 2, s**2 / 2) - 1 - s**2 / 2) / s**4
assert abs(quartic + 0.25) < 0.5 * s**2
for s in (0.2, 0.7, 1.5, 3.0):
    iso = area_from_density(s**2 / 2, s**2 / 2)
    ridge = area_from_density(s**2, 0.0)
    assert 1 + s**2 / 2 - s**4 / 4 < iso < 1 + s**2 / 2
    assert ridge < iso < np.sqrt(1 + s**2)
s = 30.0
steep = quad(lambda v: 2 * v * np.exp(-v**2) * np.sqrt(1 + (s * v)**2),
             0, 10, points=[1 / s, 1.0], limit=200)[0]
assert abs(steep - 0.5 * np.sqrt(np.pi) * (s + 1 / s)) < 1 / s**2

# ---------- synthetic surfaces with covariance w^2 exp(-r^2/xi^2) ----------
n, a, n_surfaces = 512, 1.0, 24          # grid points, spacing in nm
rng = np.random.default_rng(7)
dist = a * np.minimum(np.arange(n), n - np.arange(n))
cov = w**2 * np.exp(-(dist[:, None]**2 + dist[None, :]**2) / xi**2)
amplitude = np.sqrt(np.clip(fft.fft2(cov).real, 0, None))
flat = np.zeros((n, n))
test_slopes = (s0, 1.0, 2.5)
areas, slope2, coarse2, lap2, offset_change = [], [], [], [], []
for _ in range(n_surfaces):
    h = fft.ifft2(amplitude * fft.fft2(rng.standard_normal((n, n)))).real
    areas.append([mesh_area_ratio(flat, flat, h * t / s0, a)
                  for t in test_slopes])
    slope2.append(sum(np.mean((np.roll(h, -1, k) - h)**2)
                      for k in (0, 1)) / a**2)
    lag = int(round(resolution / a))
    coarse2.append(sum(np.mean((np.roll(h, -lag, k) - h)**2)
                       for k in (0, 1)) / resolution**2)
    lap = sum(np.roll(h, 1, k) + np.roll(h, -1, k) for k in (0, 1)) - 4 * h
    lap2.append(np.mean(lap**2) / a**4)
    # surface traced by the centre of a sphere rolling on the film
    hx = (np.roll(h, -1, 0) - np.roll(h, 1, 0)) / (2 * a)
    hy = (np.roll(h, -1, 1) - np.roll(h, 1, 1)) / (2 * a)
    scale = molecule_radius / np.sqrt(1 + hx**2 + hy**2)
    moved = mesh_area_ratio(-hx * scale, -hy * scale, h + scale, a)
    offset_change.append(moved - areas[-1][0])


def mean_and_error(values):
    values = np.asarray(values)
    return values.mean(0), values.std(0, ddof=1) / np.sqrt(len(values))


# The finite grid lowers squared slopes by a fraction of order (a/xi)^2.
grid_bias = (a / xi)**2
area_mean, area_err = mean_and_error(areas)
for t, mean, err in zip(test_slopes, area_mean, area_err):
    excess = area_formula(t) - 1
    assert abs(mean - 1 - excess) < 4 * err + grid_bias * excess
slope_mean, slope_err = mean_and_error(slope2)
assert abs(slope_mean - s0**2) < 4 * slope_err + grid_bias * s0**2
s_coarse = np.sqrt(4 * w**2 * (1 - np.exp(-resolution**2 / xi**2))) / resolution
coarse_mean, coarse_err = mean_and_error(coarse2)
assert abs(coarse_mean - s_coarse**2) < 4 * coarse_err
lap_rms = np.sqrt(32) * w / xi**2
lap_mean, lap_err = mean_and_error(lap2)
assert abs(lap_mean - lap_rms**2) < 4 * lap_err + 3 * grid_bias * lap_rms**2
off_mean, off_err = mean_and_error(offset_change)
assert abs(off_mean) < 4 * off_err + 1e-5
window_scatter = np.std(np.array(areas)[:, 0], ddof=1)

# ---------- exponential covariance: spectrum and cutoff dependence ----------
for k_xi in (0.5, 2.0, 5.0):
    hankel = quad(lambda r: r * np.exp(-r) * j0(k_xi * r), 0, 40, limit=400)[0]
    assert abs(hankel - (1 + k_xi**2)**-1.5) < 1e-8


def slope_exponential(cutoff_length):
    q = np.pi * xi / cutoff_length
    root = np.sqrt(1 + q**2)
    return w / xi * np.sqrt(root + 1 / root - 2)


cutoffs = (5.0, 0.5)
for c in cutoffs:
    integral = quad(lambda k: k**3 * (1 + k**2)**-1.5,
                    0, np.pi * xi / c, limit=200)[0]
    assert abs(slope_exponential(c)**2 / (w**2 / xi**2 * integral) - 1) < 1e-8

# ---------- where the small-slope law is off by one per cent ----------
s_one_percent = brentq(
    lambda t: 1 + t**2 / 2 - 1.01 * area_formula(t), 0.1, 1.0)

# ---------- printed numbers ----------
R0 = area_formula(s0)
print("GENERAL RESULT (no unit)")
for t in (0.1, 0.5, 1.0, 2.0, 5.0):
    print(f"s = {t:.1f}: R = {area_formula(t):.5f}, "
          f"1+s^2/2 = {1 + t**2 / 2:.5f}")
print(f"largest |formula - 2D quadrature| = {largest_error:.1e}")
print(f"fitted-free s^4 coefficient at s=0.05: {quartic:.4f}")
print(f"s where 1+s^2/2 is 1% too large: {s_one_percent:.3f}")
print("SYNTHETIC SURFACES")
print(f"number = {n_surfaces}, side = {n * a:.0f} nm, spacing = {a:.1f} nm")
for t, mean, err in zip(test_slopes, area_mean, area_err):
    print(f"s = {t:.4f}: mesh R = {mean:.5f} +- {err:.5f}, "
          f"formula {area_formula(t):.5f}")
print(f"rms gradient from meshes = {np.sqrt(slope_mean):.4f}")
print("EXAMPLE FILM")
print(f"rms height w = {w:.1f} nm, correlation length = {xi:.1f} nm")
print(f"rms gradient s = 2w/xi = {s0:.4f}")
print(f"area ratio R = {R0:.5f}")
print(f"small-slope estimate 1+s^2/2 = {1 + s0**2 / 2:.5f}")
print(f"with next term -s^4/4 = {1 + s0**2 / 2 - s0**4 / 4:.5f}")
print(f"R if s is wrongly taken per component = "
      f"{area_formula(np.sqrt(2) * s0):.5f}")
print(f"Ti per true area and cycle = {sites:.2f} nm^-2")
print(f"Ti per projected area and cycle = {sites * R0:.4f} nm^-2")
print(f"  the same = {sites * R0 / 100:.6f} angstrom^-2")
print("NEGLECTED EFFECTS")
print(f"facets of one steepness, same s: R = {np.sqrt(1 + s0**2):.5f}")
print(f"parallel Gaussian ridges, same s: R = "
      f"{area_from_density(s0**2, 0.0):.5f}")
print(f"lateral resolution {resolution} nm: s = {s_coarse:.4f}, "
      f"R = {area_formula(s_coarse):.5f}")
print(f"scatter of R between {n * a:.0f} nm windows = {window_scatter:.5f}")
print(f"precursor radius = {molecule_radius:.1f} nm")
print(f"rms Laplacian of height = {lap_rms:.4f} nm^-1")
print(f"local area change from radius, rms = {molecule_radius * lap_rms:.4f}")
print(f"mean change of R from radius = {off_mean:.1e} +- {off_err:.1e}")
for c in cutoffs:
    sc = slope_exponential(c)
    print(f"exponential covariance, cutoff {c:.1f} nm: s = {sc:.4f}, "
          f"R = {area_formula(sc):.4f}")
print("all tests passed")
```

Printed output:

```
GENERAL RESULT (no unit)
s = 0.1: R = 1.00498, 1+s^2/2 = 1.00500
s = 0.5: R = 1.11317, 1+s^2/2 = 1.12500
s = 1.0: R = 1.37894, 1+s^2/2 = 1.50000
s = 2.0: R = 2.09128, 1+s^2/2 = 3.00000
s = 5.0: R = 4.58487, 1+s^2/2 = 13.50000
largest |formula - 2D quadrature| = 1.8e-15
fitted-free s^4 coefficient at s=0.05: -0.2491
s where 1+s^2/2 is 1% too large: 0.491
SYNTHETIC SURFACES
number = 24, side = 512 nm, spacing = 1.0 nm
s = 0.2667: mesh R = 1.03455 +- 0.00025, formula 1.03441
s = 1.0000: mesh R = 1.38009 +- 0.00242, formula 1.37894
s = 2.5000: mesh R = 2.48963 +- 0.00800, formula 2.48618
rms gradient from meshes = 0.2673
EXAMPLE FILM
rms height w = 2.0 nm, correlation length = 15.0 nm
rms gradient s = 2w/xi = 0.2667
area ratio R = 1.03441
small-slope estimate 1+s^2/2 = 1.03556
with next term -s^4/4 = 1.03429
R if s is wrongly taken per component = 1.06687
Ti per true area and cycle = 1.50 nm^-2
Ti per projected area and cycle = 1.5516 nm^-2
  the same = 0.015516 angstrom^-2
NEGLECTED EFFECTS
facets of one steepness, same s: R = 1.03494
parallel Gaussian ridges, same s: R = 1.03392
lateral resolution 5 nm: s = 0.2594, R = 1.03262
scatter of R between 512 nm windows = 0.00124
precursor radius = 0.4 nm
rms Laplacian of height = 0.0503 nm^-1
local area change from radius, rms = 0.0201
mean change of R from radius = -5.5e-07 +- 2.0e-06
exponential covariance, cutoff 5.0 nm: s = 0.3672, R = 1.0636
exponential covariance, cutoff 0.5 nm: s = 1.2807, R = 1.5628
all tests passed
```
